# Electron Drift in Crossed Fields with Constant Collision Frequency: test program

```python
# Result under test: electrons in perpendicular uniform fields E and B, with an
# energy-independent momentum-transfer collision frequency nu, drift along the
# electric force at (e E/m) nu/(nu^2 + omega_c^2), omega_c = e B/m.
# At fixed E and B this peaks at nu = omega_c with the value E/(2B).
# Axes: electric force along +x, B along +z, E x B along +y. SI units inside.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar

e, m = const.e, const.m_e
charge = -e
torr = const.torr

# Illustrative values for a magnetically enhanced reactive-ion etcher; B is at
# the weak end of the usual range, and nu_per_torr depends on the gas
E = 100.0                 # V/m
B = 2.0e-3                # T
nu_per_torr = 2.0e9       # 1/(s Torr) at the reference gas temperature
T_gas = 300.0             # K
T_hot = 400.0             # K
Te = 3.0                  # electron temperature, eV
gap = 0.05                # m
rf_frequency = 13.56e6    # Hz
ionization_energy = 15.0  # eV
E_vector = np.array([-E, 0.0, 0.0])
B_vector = np.array([0.0, 0.0, B])
omega_c = e * B / m


def magnetic_matrix(field):
    """Matrix A with A v = (charge/m) v x field."""
    return (charge / m) * np.cross(np.eye(3), field).T


def solve_drift(nu, electric=E_vector, magnetic=B_vector):
    """Steady solution of the vector momentum balance."""
    matrix = nu * np.eye(3) - magnetic_matrix(magnetic)
    return np.linalg.solve(matrix, charge * electric / m)


def formula_drift(nu):
    """Derived forward and transverse drift components."""
    common = (e * E / m) / (nu**2 + omega_c**2)
    return common * nu, common * omega_c


# Vector balance against derived components, and symmetry r -> 1/r
for ratio in (0.01, 0.3, 1.0, 4.0, 70.0):
    numeric = solve_drift(ratio * omega_c)
    assert np.allclose(numeric[:2], formula_drift(ratio * omega_c), rtol=1e-10)
    mirrored = solve_drift(omega_c / ratio)
    assert np.isclose(numeric[0], mirrored[0], rtol=1e-10)

# Peak found numerically from the vector balance
search = minimize_scalar(lambda s: -solve_drift(np.exp(s) * omega_c)[0] / (E / B),
                         bounds=(-4, 5), method="bounded",
                         options={"xatol": 1e-10})
nu_peak = np.exp(search.x) * omega_c
peak = solve_drift(nu_peak)
assert np.isclose(nu_peak, omega_c, rtol=1e-5)
assert np.isclose(peak[0], E / (2 * B), rtol=1e-9)
assert np.isclose(np.linalg.norm(peak), E / (np.sqrt(2) * B), rtol=1e-5)
scan = [solve_drift(r * omega_c)[0] for r in np.logspace(-3, 3, 301)]
assert max(scan) <= E / (2 * B) * (1 + 1e-12)

# At fixed nu the forward drift is largest without a magnetic field
by_field = [solve_drift(omega_c, magnetic=b * B_vector)[0]
            for b in np.linspace(0, 4, 41)]
assert np.all(np.diff(by_field) < 0)
assert np.isclose(by_field[0], e * E / (m * omega_c), rtol=1e-10)

# Transients decay at the rate nu
rates = np.linalg.eigvals(magnetic_matrix(B_vector) - 0.7 * omega_c * np.eye(3))
assert np.allclose(rates.real, -0.7 * omega_c, rtol=1e-10)


def monte_carlo_drift(nu, loss, rng, electrons=10000, steps=900, settle=200):
    """Random isotropic collisions, each removing a fraction loss of energy."""
    dt = 0.1 / max(nu, omega_c)
    A, unit = magnetic_matrix(B_vector), np.eye(3)
    inverse = np.linalg.inv(unit - 0.5 * dt * A)
    rotate = inverse @ (unit + 0.5 * dt * A)
    kick = inverse @ (dt * charge * E_vector / m)
    velocity, total = np.zeros((electrons, 3)), np.zeros(3)
    for step in range(steps):
        new = velocity @ rotate.T + kick
        if step >= settle:
            total += 0.5 * (velocity + new).mean(axis=0)
        hit = rng.random(electrons) < -np.expm1(-nu * dt)
        direction = rng.normal(size=(hit.sum(), 3))
        direction /= np.linalg.norm(direction, axis=1)[:, None]
        speed = np.linalg.norm(new[hit], axis=1) * np.sqrt(1 - loss)
        new[hit] = direction * speed[:, None]
        velocity = new
    return total / (steps - settle)


# Tolerance: statistical error is about 0.002 E/B, time-step error about 0.001
rng = np.random.default_rng(12)
swarm_results = []
for ratio, loss in ((0.5, 0.5), (1.0, 0.5), (1.0, 0.2), (2.0, 0.5)):
    sampled = monte_carlo_drift(ratio * omega_c, loss, rng)
    expected = formula_drift(ratio * omega_c)
    assert np.all(np.abs(sampled[:2] - expected) < 0.01 * E / B)
    swarm_results.append((ratio, loss, sampled[0], expected[0]))

# Speed-dependent collision frequency with a Maxwellian of temperature Te
v_thermal = np.sqrt(2 * e * Te / m)
v_rms = np.sqrt(3 * e * Te / m)
nodes, node_weights = np.polynomial.legendre.leggauss(240)
x = 4.0 * (nodes + 1)
radial_weight = 4.0 * node_weights * 8 / (3 * np.sqrt(np.pi)) * x**4 * np.exp(-x**2)
assert np.isclose(radial_weight.sum(), 1.0, rtol=1e-10)


def averaged_drift(pressure, power):
    """Forward drift for nu proportional to speed**power, pressure in Torr."""
    nu = nu_per_torr * pressure * (x * v_thermal / v_rms)**power
    return np.sum(radial_weight * formula_drift(nu)[0])


def perturbation(v, power, nu_rms):
    """First-order part of f for f0 = exp(-v^2/v_thermal^2), and nu(v)."""
    speed_squared = np.sum(v**2, axis=-1)
    nu = nu_rms * (np.sqrt(speed_squared) / v_rms)**power
    wx, wy = formula_drift(nu)
    f0 = np.exp(-speed_squared / v_thermal**2)
    return 2 * f0 * (v[..., 0] * wx + v[..., 1] * wy) / v_thermal**2, nu, f0


def gradient(function, v):
    h = 1e-5 * v_thermal
    return np.array([(function(v + h * d) - function(v - h * d)) / (2 * h)
                     for d in np.eye(3)])


hermite, hermite_weight = np.polynomial.hermite.hermgauss(40)
grid = np.stack(np.meshgrid(hermite, hermite, hermite, indexing="ij"), axis=-1)
grid_weight = np.einsum("i,j,k->ijk", hermite_weight, hermite_weight,
                        hermite_weight) / np.pi**1.5
p_peak = nu_peak / nu_per_torr
energy_dependent = []
for power in (1, 2):
    # The first-order kinetic equation, term by term, at random velocities
    for v in rng.normal(size=(6, 3)) * v_thermal / np.sqrt(2):
        f1, nu_v, _ = perturbation(v, power, omega_c)
        grad_f0 = gradient(lambda u: perturbation(u, power, omega_c)[2], v)
        grad_f1 = gradient(lambda u: perturbation(u, power, omega_c)[0], v)
        field_term = charge / m * E_vector @ grad_f0
        magnetic_term = charge / m * np.cross(v, B_vector) @ (grad_f0 + grad_f1)
        residual = field_term + magnetic_term + nu_v * f1
        assert abs(residual) < 1e-5 * omega_c * E / (B * v_thermal)
    # Drift by quadrature over all three velocity components
    points = grid * v_thermal
    f1, _, f0 = perturbation(points, power, omega_c)
    direct = np.sum(grid_weight * points[..., 0] * f1 / f0)
    assert abs(direct - averaged_drift(omega_c / nu_per_torr, power)) < 1e-3 * E / B
    best = minimize_scalar(
        lambda s: -averaged_drift(np.exp(s) * p_peak, power) / (E / B),
        bounds=(-4, 4), method="bounded", options={"xatol": 1e-8})
    assert -best.fun < 0.5
    energy_dependent.append((power, np.exp(best.x) * p_peak, -best.fun * E / B))

# Blocked transverse current: a Hall field builds up until v_y vanishes
response = np.array([solve_drift(nu_peak, electric=d) for d in np.eye(3)]).T
hall_field = -response[1, 0] * E_vector[0] / response[1, 1]
blocked = response[0, 0] * E_vector[0] + response[0, 1] * hall_field
assert np.isclose(blocked, 2 * peak[0], rtol=1e-5)

# Oscillating field of the same amplitude, checked by time integration
omega_rf = 2 * np.pi * rf_frequency
rf_amplitude = abs(solve_drift(nu_peak + 1j * omega_rf)[0])
period = 1 / rf_frequency
generator = magnetic_matrix(B_vector) - nu_peak * np.eye(3)
motion = solve_ivp(
    lambda t, v: generator @ v + charge / m * E_vector * np.cos(omega_rf * t),
    (0, 3 * period), np.zeros(3), t_eval=np.linspace(2 * period, 3 * period, 2001),
    rtol=1e-8, atol=1e-3, max_step=period / 100)
assert motion.success
assert np.isclose(motion.y[0].max(), rf_amplitude, rtol=1e-4)

# Remaining sizes for the example
gas_density = p_peak * torr / (const.k * T_gas)
reduced_field = E / gas_density / 1e-21
diffusion_ratio = Te / (E * gap)
power_per_electron = E * peak[0]
ionization_bound = power_per_electron / ionization_energy

cm = 100.0
print(f"Electric field: {E/100:.2f} V/cm")
print(f"Magnetic field: {B*1e3:.2f} mT = {B*1e4:.0f} G")
print(f"nu/p at {T_gas:.0f} K: {nu_per_torr:.2e} 1/(s Torr)")
print(f"Electron temperature: {Te:.1f} eV; gap: {gap*cm:.1f} cm")
print(f"omega_c: {omega_c:.4e} 1/s")
print(f"nu at numerical peak: {nu_peak:.4e} 1/s")
print(f"Peak pressure: {p_peak:.4f} Torr = {p_peak*torr:.2f} Pa")
print(f"E/B: {E/B*cm:.4e} cm/s")
print(f"Peak forward drift: {peak[0]*cm:.4e} cm/s = {peak[0]:.4e} m/s")
print(f"Transverse drift at peak: {peak[1]*cm:.4e} cm/s")
print(f"Total drift speed at peak: {np.linalg.norm(peak)*cm:.4e} cm/s")
print(f"Angle from force: {np.degrees(np.arctan2(peak[1], peak[0])):.2f} deg")
print("Pressure (Torr), nu/omega_c, forward, transverse (cm/s):")
for pressure in (0.02, 0.05, 0.10, p_peak, 0.50, 1.00):
    nu = nu_per_torr * pressure
    v = solve_drift(nu)
    print(f"  {pressure:.4f}  {nu/omega_c:.4f}  {v[0]*cm:.3e}  {v[1]*cm:.3e}")
print("Monte Carlo: nu/omega_c, energy loss, sampled, formula (cm/s):")
for ratio, loss, sampled, expected in swarm_results:
    print(f"  {ratio:.1f}  {loss:.1f}  {sampled*cm:.3e}  {expected*cm:.3e}")
print("Neglected effects at the peak:")
print(f"Forward drift, transverse current blocked: {blocked*cm:.3e} cm/s")
print(f"Hall field then: {abs(hall_field)/100:.3f} V/cm")
print(f"Diffusion/drift, gradient length = gap: {diffusion_ratio:.2f}")
for power, pressure, speed in energy_dependent:
    print(f"nu ~ v^{power}: peak {speed*cm:.3e} cm/s at {pressure:.4f} Torr")
    print(f"  peak speed relative to E/(2B): {speed/(E/(2*B)):.4f}")
print(f"RF frequency: {rf_frequency/1e6:.2f} MHz")
print(f"RF angular frequency / nu: {omega_rf/nu_peak:.3f}")
print(f"RF forward amplitude / steady drift: {rf_amplitude/peak[0]:.4f}")
print(f"Peak pressure with gas at {T_hot:.0f} K: {p_peak*T_hot/T_gas:.4f} Torr")
print(f"rms electron speed: {v_rms*cm:.3e} cm/s")
print(f"Gyroradius at rms speed: {v_rms/omega_c*1e3:.2f} mm")
print(f"Free path at rms speed: {v_rms/nu_peak*1e3:.2f} mm")
print(f"Free path / gap: {v_rms/nu_peak/gap:.3f}")
print(f"Reduced field E/N: {reduced_field:.1f} Td")
print(f"Power gained per electron: {power_per_electron:.3e} eV/s")
print(f"Ionization energy assumed: {ionization_energy:.0f} eV")
print(f"Ionization rate / nu, limit from steady-field power alone: {ionization_bound/nu_peak:.2e}")
print("verified")
```

Running it gives:

```
Electric field: 1.00 V/cm
Magnetic field: 2.00 mT = 20 G
nu/p at 300 K: 2.00e+09 1/(s Torr)
Electron temperature: 3.0 eV; gap: 5.0 cm
omega_c: 3.5176e+08 1/s
nu at numerical peak: 3.5176e+08 1/s
Peak pressure: 0.1759 Torr = 23.45 Pa
E/B: 5.0000e+06 cm/s
Peak forward drift: 2.5000e+06 cm/s = 2.5000e+04 m/s
Transverse drift at peak: 2.5000e+06 cm/s
Total drift speed at peak: 3.5355e+06 cm/s
Angle from force: 45.00 deg
Pressure (Torr), nu/omega_c, forward, transverse (cm/s):
  0.0200  0.1137  5.613e+05  4.936e+06
  0.0500  0.2843  1.315e+06  4.626e+06
  0.1000  0.5686  2.148e+06  3.779e+06
  0.1759  1.0000  2.500e+06  2.500e+06
  0.5000  2.8428  1.565e+06  5.506e+05
  1.0000  5.6856  8.530e+05  1.500e+05
Monte Carlo: nu/omega_c, energy loss, sampled, formula (cm/s):
  0.5  0.5  2.001e+06  2.000e+06
  1.0  0.5  2.501e+06  2.500e+06
  1.0  0.2  2.497e+06  2.500e+06
  2.0  0.5  1.996e+06  2.000e+06
Neglected effects at the peak:
Forward drift, transverse current blocked: 5.000e+06 cm/s
Hall field then: 1.000 V/cm
Diffusion/drift, gradient length = gap: 0.60
nu ~ v^1: peak 2.369e+06 cm/s at 0.1491 Torr
  peak speed relative to E/(2B): 0.9477
nu ~ v^2: peak 2.109e+06 cm/s at 0.1212 Torr
  peak speed relative to E/(2B): 0.8435
RF frequency: 13.56 MHz
RF angular frequency / nu: 0.242
RF forward amplitude / steady drift: 1.0285
Peak pressure with gas at 400 K: 0.2345 Torr
rms electron speed: 1.258e+08 cm/s
Gyroradius at rms speed: 3.58 mm
Free path at rms speed: 3.58 mm
Free path / gap: 0.072
Reduced field E/N: 17.7 Td
Power gained per electron: 2.500e+06 eV/s
Ionization energy assumed: 15 eV
Ionization rate / nu, limit from steady-field power alone: 4.74e-04
verified
```
